**Heat exchange among reciprocal nanoparticles from coupled fluctuating dipoles**

The program tests the transmissions $\tau_{ij}=4\,\mathrm{tr}[D_iT_{ij}D_jT_{ij}^\dagger]$, where $T=(A^{-1}-\Gamma)^{-1}$, $A$ holds the bare polarizabilities, $\Gamma$ is the vacuum dipole coupling with radiation reaction, and $D_i=-\mathrm{Im}(A_i^{-1})$. It asserts that they agree with the work computed directly from the dipole equations, and that a classical Langevin network solved through its covariance equation gives the same heat flows. Emission to the surroundings is compared with an angular integral of the far field, and the thermal field with the Planck energy density. Reciprocal random sets show symmetric pair transmission to rounding; magneto-optic sets lose this symmetry but keep zero net exchange at a common temperature. Leaving out radiation reaction destroys the balance. For three GaN spheres at 400, 350 and 300 K the net absorbed powers are −34.6, −1.2 and 35.8 pW within the dipole model. For an isotropic pair at the same 40 nm spacing, higher multipoles raise the heat flow by 20%, and the output also sizes the effects of damping, phonon shifts, carriers, gas and a support.

## Verification by program

```python
"""Heat exchange among small particles from coupled fluctuating dipoles.

Result under test (Gaussian units, fields vary as exp(-i w t)):
  P_i = int_0^inf dw/(2 pi) hbar w [sum_j tau_ij (n_j-n_i) + tau_i0 (n_0-n_i)]
  tau_ij = 4 tr[D_i T_ij D_j T_ij^+],  tau_i0 = 4 tr[D_i (T ImGamma T^+)_ii]
A_i: bare polarizability tensor; Gamma: vacuum dipole coupling including the
radiation-reaction self term; T = (A^-1 - Gamma)^-1; D_i = -Im(A_i^-1), where
Im X = (X - X^+)/(2i); n: Planck occupation; index 0: surrounding radiation.
Reciprocal particles must give tau_ij = tau_ji. A common temperature must give
P_i = 0, tested with each particle's own emission computed directly.
Lengths are in nm, photon energies in meV, powers in W.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_continuous_lyapunov
from scipy.special import factorial, lpmv

MEV = 1e-3 * const.e
HBARC = const.hbar * const.c / MEV * 1e9       # meV nm
KB = const.k / MEV                             # meV / K
I3 = np.eye(3)


def dagger(x):
    return np.conj(np.swapaxes(x, -1, -2))


def antiherm(x):
    return (x - dagger(x)) / 2j


def coupling(k, pos):
    """Vacuum coupling matrix for an array of wave numbers k."""
    count = len(pos)
    g = np.zeros((len(k), count, 3, count, 3), complex)
    for i in range(count):
        for j in range(count):
            if i == j:
                g[:, i, :, j, :] = (2j / 3 * k**3)[:, None, None] * I3
                continue
            sep = pos[i] - pos[j]
            r = np.linalg.norm(sep)
            uu = np.outer(sep, sep) / r**2
            x = (k * r)[:, None, None]
            g[:, i, :, j, :] = np.exp(1j * x) / r**3 * (
                (x**2 + 1j * x - 1) * I3 + (3 - 3j * x - x**2) * uu)
    return g.reshape(len(k), 3 * count, 3 * count)


def block_diagonal(blocks):
    n, count = blocks.shape[:2]
    out = np.zeros((n, count, 3, count, 3), complex)
    for i in range(count):
        out[:, i, :, i, :] = blocks[:, i]
    return out.reshape(n, 3 * count, 3 * count)


def direct_work(alpha, gamma, env):
    """Work E.dp/dt in each particle, by source; diagonal = own emission."""
    n, count = alpha.shape[:2]
    shape = (n, count, 3, count, 3)
    one = np.eye(3 * count)
    big = block_diagonal(alpha)
    dip = np.linalg.inv(one - big @ gamma)
    field = gamma @ dip
    work = 4 * np.einsum('niajb,njbc,niajc->nij', dip.reshape(shape),
                         antiherm(alpha), field.reshape(shape).conj(),
                         optimize=True).imag
    resp = dip @ big
    corr = resp @ env @ dagger(one + gamma @ resp)
    diag = np.einsum('nii->ni', corr).imag
    return work, 4 * diag.reshape(n, count, 3).sum(-1), dip


def trace_formula(alpha, gamma, env):
    n, count = alpha.shape[:2]
    shape = (n, count, 3, count, 3)
    inverse = np.linalg.inv(alpha)
    loss = -antiherm(inverse)
    t = np.linalg.inv(block_diagonal(inverse) - gamma)
    t5 = t.reshape(shape)
    pair = 4 * np.einsum('niab,nibjc,njcd,niajd->nij', loss, t5, loss,
                         t5.conj(), optimize=True).real
    x5 = (t @ env @ dagger(t)).reshape(shape)
    outside = np.zeros((n, count))
    for i in range(count):
        outside[:, i] = 4 * np.einsum('nab,nba->n', loss[:, i],
                                      x5[:, i, :, i, :]).real
    return pair, outside


def off_diagonal(w):
    return w * (1 - np.eye(w.shape[-1]))


# ---- vacuum coupling against symbolic derivatives of exp(ikr)/r
xyz = sp.symbols('x y z', real=True)
radius_sym = sp.sqrt(sum(s**2 for s in xyz))
k_test, point = 0.8, (0.7, -0.4, 1.1)
wave = sp.exp(sp.I * sp.Float(k_test) * radius_sym) / radius_sym
place = dict(zip(xyz, point))
symbolic = np.array([[complex(sp.N((sp.diff(wave, a, b)
                     + (k_test**2 * wave if a == b else 0)).subs(place)))
                     for b in xyz] for a in xyz])
numeric = coupling(np.array([k_test]), np.array([point, (0., 0., 0.)]))[0]
assert np.allclose(numeric[:3, 3:], symbolic, rtol=1e-10, atol=1e-11)
near = coupling(np.array([1.0]), np.array([[0, 0, 0.01], [0, 0, 0.]]))[0]
assert np.allclose(near[:3, 3:].imag, near[:3, :3].imag, atol=1e-4)

# ---- random reciprocal and magneto-optic sets with strong radiation
rng = np.random.default_rng(7)
samples = 200
places = np.array([[0, 0, 0], [1.1, 0, 0.2], [0.3, 1.2, -0.3], [0.9, 1.0, 1.1]])
k_one = np.ones(samples)
gam = coupling(k_one, places)
env = gam.imag
raw = rng.normal(size=(samples, 4, 3, 3))
sym = (raw + np.swapaxes(raw, -1, -2)) / 2
root = rng.normal(size=(samples, 4, 3, 3))
damp = 0.2 * root @ np.swapaxes(root, -1, -2) + 0.05 * I3
skew = (raw - np.swapaxes(raw, -1, -2)) / 2
alpha_rec = np.linalg.inv(sym - 1j * damp)
alpha_mag = np.linalg.inv(sym + 1j * skew - 1j * damp)
asym, balance = [], []
for alpha in (alpha_rec, alpha_mag):
    work, outside, dip = direct_work(alpha, gam, env)
    pair, outside_t = trace_formula(alpha, gam, env)
    assert np.allclose(off_diagonal(work), off_diagonal(pair), atol=1e-9)
    assert np.allclose(outside, outside_t, atol=1e-9)
    assert off_diagonal(pair).max() <= 3 and off_diagonal(pair).min() >= 0
    off = off_diagonal(work)
    asym.append(np.abs(off - np.swapaxes(off, 1, 2)).max() / off.max())
    balance.append(np.abs(work.sum(-1) + outside).max() / np.abs(work).max())
    if alpha is alpha_rec:
        work_rec, outside_rec, dip_rec = work, outside, dip
        peak_random = off.max()
assert asym[0] < 1e-9 and asym[1] > 1e-2
assert max(balance) < 1e-9
no_reaction = gam - 2j / 3 * np.eye(12)
work_bad, outside_bad, _ = direct_work(alpha_rec, no_reaction, env)
imbalance_bad = (np.abs(work_bad.sum(-1) + outside_bad).max()
                 / np.abs(work_bad).max())
assert imbalance_bad > 1e-2

# ---- emission to the surroundings from angular integration of far fields
nodes, weights = np.polynomial.legendre.leggauss(20)
angles = 2 * np.pi * np.arange(40) / 40
far = np.zeros((3, 4))
noise = antiherm(alpha_rec)
for c, w in zip(nodes, weights):
    for phi in angles:
        s = np.sqrt(1 - c * c)
        nvec = np.array([s * np.cos(phi), s * np.sin(phi), c])
        phase = np.exp(-1j * places @ nvec)
        trans = I3 - np.outer(nvec, nvec)
        for q in range(3):
            amp = np.einsum('i,iajb->jab', phase,
                            dip_rec[q].reshape(4, 3, 4, 3))
            val = np.einsum('ca,jab,jbd,jcd->j', trans, amp, noise[q],
                            amp.conj()).real
            far[q] += 4 * val * w * (2 * np.pi / 40) / (4 * np.pi)
assert np.allclose(far, -work_rec[:3].sum(1), rtol=1e-7, atol=1e-9)
assert np.allclose(far, outside_rec[:3], rtol=1e-7, atol=1e-9)

# ---- classical Langevin network: covariance equation against the formula
spots = np.array([[0, 0, 0], [1.9, 0, 0.3], [0.5, 1.8, 0]])
omega = np.linspace(0, 15, 6001)
static = coupling(np.array([1e-7]), spots)[0].real
strength, friction = 0.5, 0.2
spring = np.array([np.diag([1.0, 1.2, 0.9]), I3 + 0.1 * (np.ones((3, 3)) - I3),
                   1.1 * I3])
kt = np.array([1.0, 2.0, 0.5])
stiff = block_diagonal(spring[None])[0].real - strength * static
assert np.linalg.eigvalsh(stiff).min() > 0
drift = np.block([[np.zeros((9, 9)), np.eye(9)],
                  [-stiff, -friction * np.eye(9)]])
kick = np.diag(np.r_[np.zeros(9), np.repeat(2 * friction * kt, 3)])
cov = solve_continuous_lyapunov(drift, -kick)
v2 = np.diag(cov)[9:].reshape(3, 3).sum(1)
langevin = friction * (v2 - 3 * kt)
osc = strength * np.linalg.inv(
    spring[None] - (omega**2 + 1j * friction * omega)[:, None, None, None] * I3)
static_all = np.broadcast_to(static, (len(omega), 9, 9))
tau_osc, _ = trace_formula(osc, static_all, np.zeros((9, 9)))
flow = trapezoid(tau_osc, omega, axis=0) / (2 * np.pi)
landauer = (flow * (kt[None, :] - kt[:, None])).sum(1)
assert np.allclose(langevin, landauer, rtol=1e-4, atol=1e-5)

# ---- GaN example: rough typical parameters
RADIUS, EPS_INF, DAMPING = 10.0, 5.3, 1.0
TO_PERP, LO_PERP, TO_PAR, LO_PAR = 69.0, 92.0, 66.0, 91.0
positions = np.array([[0, 0, 0], [40., 0, 0], [60., 35., 0]])
axes = np.array([[0, 0, 1.], [1., 0, 0], np.ones(3) / np.sqrt(3)])
temps, t_env = np.array([400., 350., 300.]), 300.0
CARRIERS, MASS, MOBILITY = 1e17, 0.2, 300.0    # cm^-3, m_e, cm2/Vs
plasma = const.hbar * np.sqrt(CARRIERS * 1e6 * const.e**2
                              / (const.epsilon_0 * MASS * const.m_e)) / MEV
drude_damp = const.hbar * const.e / (MASS * const.m_e * MOBILITY * 1e-4) / MEV


def occupation(energy, temp):
    return 1 / np.expm1(energy / (KB * temp))


def permittivity(energy, to, lo, damping=DAMPING, carriers=False):
    eps = EPS_INF * (lo**2 - energy**2 - 1j * damping * energy) / (
        to**2 - energy**2 - 1j * damping * energy)
    if carriers:
        eps = eps - plasma**2 / (energy * (energy + 1j * drude_damp))
    return eps


def sphere(eps):
    return RADIUS**3 * (eps - 1) / (eps + 2)


def gan(energy, which=(0, 1, 2), damping=DAMPING, carriers=False, shift=0.0):
    """Polarizabilities and coupling; shift (meV) moves particle 1 phonons."""
    which = list(which)
    blocks = []
    for i in which:
        s = shift if i == 0 else 0.0
        perp = sphere(permittivity(energy, TO_PERP + s, LO_PERP + s,
                                   damping, carriers))[:, None, None]
        par = sphere(permittivity(energy, TO_PAR + s, LO_PAR + s,
                                  damping, carriers))[:, None, None]
        cc = np.outer(axes[i], axes[i])
        blocks.append(perp * (I3 - cc) + par * cc)
    g = coupling(energy / HBARC, positions[which])
    return np.stack(blocks, 1), g, g.imag


def watts(energy, spectrum):
    return trapezoid(energy * spectrum.T, energy, axis=-1).T * MEV**2 / const.h


def net_power(energy, work, outside, t_particles, t_outside):
    occ = np.stack([occupation(energy, t) for t in t_particles], 1)
    spec = (np.einsum('nij,nj->ni', work, occ)
            + outside * occupation(energy, t_outside)[:, None])
    return watts(energy, spec)


E = np.arange(1.0, 400.0, 0.1)
model = gan(E)
work, outside, _ = direct_work(*model)
pair, outside_t = trace_formula(*model)
assert np.allclose(off_diagonal(work), off_diagonal(pair), atol=1e-10)
scale = off_diagonal(work).max()
gan_asym = np.abs(off_diagonal(work)
                  - np.swapaxes(off_diagonal(work), 1, 2)).max() / scale
assert gan_asym < 1e-9
net = net_power(E, work, outside, temps, t_env)
equal = net_power(E, work, outside, [300.] * 3, 300.)
gross = watts(E, -work[:, 0, 0] * occupation(E, 300.))
env_gross = watts(E, outside[:, 0] * occupation(E, 300.))
assert np.abs(equal).max() < 1e-3 * env_gross


def pair_power(i, j, tau):
    """Net heat from particle j to particle i."""
    diff = occupation(E, temps[j]) - occupation(E, temps[i])
    return watts(E, tau * diff)


p21 = pair_power(1, 0, pair[:, 1, 0])
p31 = pair_power(2, 0, pair[:, 2, 0])
p32 = pair_power(2, 1, pair[:, 2, 1])
to_env = [watts(E, outside_t[:, i] * (occupation(E, temps[i])
                                     - occupation(E, t_env))) for i in range(3)]
assert np.allclose(net, [-p21 - p31 - to_env[0], p21 - p32 - to_env[1],
                         p31 + p32 - to_env[2]], rtol=1e-6, atol=1e-20)
assert abs(net.sum() + sum(to_env)) < 1e-6 * abs(net[0])

E_fine = np.arange(0.5, 600.0, 0.05)
work_f, outside_f, _ = direct_work(*gan(E_fine))
net_fine = net_power(E_fine, work_f, outside_f, temps, t_env)
grid_change = np.abs(net_fine / net - 1).max()
assert grid_change < 1e-3

alone, _ = trace_formula(*gan(E, which=(0, 2)))
p31_alone = pair_power(2, 0, alone[:, 1, 0])


def hot_loss(**options):
    w, o, _ = direct_work(*gan(E, **options))
    return -net_power(E, w, o, temps, t_env)[0]


loss = -net[0]
change = {name: 100 * (hot_loss(**opt) / loss - 1) for name, opt in {
    'soft': dict(shift=-0.2), 'detuned': dict(shift=-1.0),
    'damping': dict(damping=2 * DAMPING),
    'carriers': dict(carriers=True)}.items()}

# ---- radiation spectrum normalisation: Planck energy density
E_wide = np.arange(0.5, 1500.0, 0.1)
self_trace = np.einsum('nii->n', coupling(E_wide / HBARC, np.zeros((1, 3))).imag)
density = trapezoid(occupation(E_wide, 300.) * self_trace, E_wide) / (
    2 * np.pi**2) * MEV * 1e27
assert abs(density / (4 * const.Stefan_Boltzmann * 300.**4 / const.c) - 1) < 1e-4

# ---- isotropic pair: weak-coupling limit and higher multipoles
eps_iso = permittivity(E, TO_PERP, LO_PERP)
a_iso = sphere(eps_iso)
iso_blocks = np.repeat((a_iso[:, None, None] * I3)[:, None], 2, axis=1)
window = occupation(E, 400.) - occupation(E, 300.)


def iso_pair(distance):
    g = coupling(E / HBARC, np.array([[0, 0, 0], [0, 0, distance]]))
    full = trace_formula(iso_blocks, g, g.imag)[0][:, 0, 1]
    weak = 24 * a_iso.imag**2 / distance**6
    return watts(E, full * window), watts(E, weak * window)


far_full, far_weak = iso_pair(120.0)
assert abs(far_full / far_weak - 1) < 0.01
iso_full, iso_weak = iso_pair(40.0)


def shift_coefficient(l1, l2, m):
    return factorial(l1 + l2) / np.sqrt(
        factorial(l1 + m) * factorial(l1 - m)
        * factorial(l2 + m) * factorial(l2 - m))


def inverse_multipole(eps, l):
    return (l * eps + l + 1) / (l * (eps - 1))


def racah(l, m, x):
    return np.sqrt(factorial(l - m) / factorial(l + m)) * lpmv(m, l, x)


l1, l2, m1, dist, rad = 2, 3, 1, 4.0, 0.5
z, rho = dist + rad * nodes, rad * np.sqrt(1 - nodes**2)
rs = np.hypot(z, rho)
potential = racah(l1, m1, z / rs) / rs**(l1 + 1)
projected = (2 * l2 + 1) / 2 * np.sum(
    weights * racah(l2, m1, nodes) * potential) / rad**l2
assert np.isclose(abs(projected),
                  shift_coefficient(l1, l2, m1) / dist**(l1 + l2 + 1), rtol=1e-8)
for l in (1, 2, 5):
    inner, outer = np.linalg.solve([[1, -1], [4.0 * l, l + 1]], [1, l])
    assert np.isclose(-1 / outer, inverse_multipole(4.0, l))


def multipole_power(lmax, ratio=4.0):
    total = np.zeros(len(E))
    for m in range(lmax + 1):
        ls = np.arange(max(1, m), lmax + 1)
        size = len(ls)
        b = shift_coefficient(ls[:, None], ls[None, :], m) / ratio**(
            ls[:, None] + ls[None, :] + 1.0)
        inv = inverse_multipole(eps_iso[:, None], ls[None, :])
        mat = np.zeros((len(E), 2 * size, 2 * size), complex)
        idx = np.arange(size)
        mat[:, idx, idx] = inv
        mat[:, idx + size, idx + size] = inv
        mat[:, :size, size:] = -b
        mat[:, size:, :size] = -b.T
        t12 = np.linalg.inv(mat)[:, :size, size:]
        total += (1 if m == 0 else 2) * 4 * np.einsum(
            'na,nab,nb->n', -inv.imag, np.abs(t12)**2, -inv.imag)
    return watts(E, total * window)


multi_1, multi_5, multi_7 = (multipole_power(n) for n in (1, 5, 7))
assert abs(multi_1 / iso_full - 1) < 2e-3
assert abs(multi_7 / multi_5 - 1) < 1e-3

# ---- resonance, relaxation and competing heat paths
E_res = E[np.argmax(a_iso.imag)]
E_pred = np.sqrt((EPS_INF * LO_PERP**2 + 2 * TO_PERP**2) / (EPS_INF + 2))
assert abs(E_res - E_pred) < 0.15
dn_dt = (occupation(E, 301.) - occupation(E, 299.)) / 2
conductance = watts(E, (pair[:, 0, 1] + pair[:, 0, 2] + outside_t[:, 0]) * dn_dt)
peak21 = np.argmax(pair[:, 1, 0])
band = (E > 80) & (E < 92)
band_share = watts(E, pair[:, 1, 0] * band * (occupation(E, 400.)
                                             - occupation(E, 350.))) / p21
volume = 4 / 3 * np.pi * (RADIUS * 1e-9)**3
HEAT_CAP, KAPPA_GAN, KAPPA_SUPPORT, CONTACT = 3e6, 10.0, 1.0, 1e-9
relax = HEAT_CAP * volume / conductance
drop = loss / (4 * np.pi * KAPPA_GAN * RADIUS * 1e-9)
flux = quad(lambda v: v * np.exp(-v * v / 2), 0, np.inf)[0] / np.sqrt(2 * np.pi)
normal = quad(lambda v: v**3 / 2 * np.exp(-v * v / 2), 0, np.inf)[0] / (
    flux * np.sqrt(2 * np.pi))
per_molecule = normal + 1 + 1                  # normal, transverse, rotation
mass_n2 = 28 * const.atomic_mass
torr = const.torr
gas_torr = (torr / np.sqrt(mass_n2 * const.k * 300.) * flux * per_molecule
            * const.k * 4 * np.pi * (RADIUS * 1e-9)**2)
k_res = E_res / HBARC
phase_inside = np.max(np.abs(np.sqrt(eps_iso)) * E / HBARC * 2 * RADIUS)

print(f"radius {RADIUS:.0f} nm; high-frequency permittivity {EPS_INF}")
print(f"TO, LO across axis {TO_PERP:.0f}, {LO_PERP:.0f} meV; "
      f"along axis {TO_PAR:.0f}, {LO_PAR:.0f} meV; damping {DAMPING} meV")
for i in range(3):
    print(f"particle {i+1}: position {positions[i]} nm, "
          f"axis {np.round(axes[i], 3)}, T {temps[i]:.0f} K")
print(f"surroundings {t_env:.0f} K")
for i, j in ((0, 1), (0, 2), (1, 2)):
    gap = np.linalg.norm(positions[i] - positions[j])
    print(f"distance {i+1}-{j+1}: {gap:.2f} nm; peak transmission "
          f"{pair[:, i, j].max():.4f}")
print(f"sphere resonance, across axis: grid {E_res:.1f}, "
      f"formula {E_pred:.2f} meV")
print(f"peak of transmission 1-2 at {E[peak21]:.1f} meV")
print(f"at that energy tau_12 {work[peak21, 0, 1]:.8f}, "
      f"tau_21 {work[peak21, 1, 0]:.8f}")
print(f"share of heat 1->2 in 80-92 meV: {100*band_share:.1f} %")
print(f"heat 1->2 {p21*1e12:.3f} pW; 1->3 {p31*1e12:.4f} pW; "
      f"2->3 {p32*1e12:.3f} pW")
print("heat to surroundings from 1, 2, 3: "
      + ", ".join(f"{p*1e12:.3e}" for p in to_env) + " pW")
print("net absorbed by 1, 2, 3: "
      + ", ".join(f"{p*1e12:.3f}" for p in net) + " pW")
print(f"heat 1->3 with particle 2 removed: {p31_alone*1e12:.4f} pW; "
      f"ratio with/without {p31/p31_alone:.3f}")
print(f"all at 300 K: gross emission of 1 {gross*1e12:.3f} pW, "
      f"largest net {np.abs(equal).max()*1e12:.1e} pW")
print(f"all at 300 K: 1 absorbs {env_gross*1e12:.3e} pW from surroundings")
print(f"GaN relative pair asymmetry {gan_asym:.1e}")
print(f"random sets: asymmetry reciprocal {asym[0]:.1e}, "
      f"magneto-optic {asym[1]:.3f}")
print(f"random sets: imbalance reciprocal {balance[0]:.1e}, "
      f"magneto-optic {balance[1]:.1e}")
print(f"imbalance without radiation reaction {imbalance_bad:.3f}")
print(f"largest reciprocal random transmission {peak_random:.3f} (bound 3)")
print("Langevin network, absorbed (model units): covariance "
      + ", ".join(f"{x:.6f}" for x in langevin))
print("Langevin network, absorbed (model units): formula "
      + ", ".join(f"{x:.6f}" for x in landauer))
print(f"largest relative change on finer, wider grid {grid_change:.1e}")
print(f"isotropic pair, 40 nm, 400/300 K: dipoles {iso_full*1e12:.3f} pW, "
      f"weak-coupling {iso_weak*1e12:.3f} pW")
print(f"isotropic pair, 120 nm: full/weak ratio {far_full/far_weak:.5f}")
print(f"isotropic pair, 40 nm: static dipoles {multi_1*1e12:.3f} pW, "
      f"multipoles to order 7 {multi_7*1e12:.3f} pW")
print(f"multipole change {100*(multi_7/multi_1-1):.2f} %")
print(f"k times 40 nm at resonance {k_res*40:.4f}; "
      f"largest |phase| across particle {phase_inside:.4f} rad")
print(f"loss of 1 changes: phonons of 1 lowered 0.2 meV {change['soft']:.2f} %, "
      f"1 meV {change['detuned']:.2f} %")
print(f"loss of 1 changes: damping doubled {change['damping']:.2f} %")
print(f"carriers {CARRIERS:.0e} cm^-3, mass {MASS} m_e, "
      f"mobility {MOBILITY:.0f} cm2/Vs")
print(f"bare plasma energy {plasma:.2f} meV, Drude damping {drude_damp:.2f} meV, "
      f"{CARRIERS*1e6*volume:.2f} electrons per particle")
print(f"loss of 1 changes with carriers: {change['carriers']:.2f} %")
print(f"radiative conductance of 1 at 300 K {conductance*1e12:.4f} pW/K")
print(f"heat capacity {HEAT_CAP*1e-6:.0f} J/(cm3 K); "
      f"relaxation time {relax*1e6:.2f} us")
print(f"N2 conductance at 1 Torr {gas_torr*1e12:.4f} pW/K; "
      f"equal to radiation at {conductance/gas_torr:.2f} Torr")
print(f"support {KAPPA_SUPPORT} W/(m K), contact radius {CONTACT*1e9:.0f} nm: "
      f"order {KAPPA_SUPPORT*CONTACT*1e12:.0f} pW/K, "
      f"{KAPPA_SUPPORT*CONTACT/conductance:.0f} times radiation")
print(f"GaN conductivity {KAPPA_GAN:.0f} W/(m K): "
      f"internal temperature drop of order {drop:.1e} K")
print("done: every assertion held")
```

Output:

```
radius 10 nm; high-frequency permittivity 5.3
TO, LO across axis 69, 92 meV; along axis 66, 91 meV; damping 1.0 meV
particle 1: position [0. 0. 0.] nm, axis [0. 0. 1.], T 400 K
particle 2: position [40.  0.  0.] nm, axis [1. 0. 0.], T 350 K
particle 3: position [60. 35.  0.] nm, axis [0.577 0.577 0.577], T 300 K
surroundings 300 K
distance 1-2: 40.00 nm; peak transmission 0.2258
distance 1-3: 69.46 nm; peak transmission 0.0208
distance 2-3: 40.31 nm; peak transmission 0.2886
sphere resonance, across axis: grid 86.3, formula 86.31 meV
peak of transmission 1-2 at 86.3 meV
at that energy tau_12 0.22581427, tau_21 0.22581427
share of heat 1->2 in 80-92 meV: 99.9 %
heat 1->2 30.983 pW; 1->3 3.5873 pW; 2->3 32.205 pW
heat to surroundings from 1, 2, 3: 2.144e-03, 1.142e-03, 0.000e+00 pW
net absorbed by 1, 2, 3: -34.572, -1.223, 35.792 pW
heat 1->3 with particle 2 removed: 3.2032 pW; ratio with/without 1.120
all at 300 K: gross emission of 1 42.984 pW, largest net 2.6e-15 pW
all at 300 K: 1 absorbs 1.512e-03 pW from surroundings
GaN relative pair asymmetry 3.8e-16
random sets: asymmetry reciprocal 1.7e-15, magneto-optic 0.511
random sets: imbalance reciprocal 1.8e-15, magneto-optic 1.5e-15
imbalance without radiation reaction 3.819
largest reciprocal random transmission 0.640 (bound 3)
Langevin network, absorbed (model units): covariance 0.015335, -0.067727, 0.052392
Langevin network, absorbed (model units): formula 0.015335, -0.067727, 0.052392
largest relative change on finer, wider grid 8.2e-10
isotropic pair, 40 nm, 400/300 K: dipoles 118.010 pW, weak-coupling 131.746 pW
isotropic pair, 120 nm: full/weak ratio 1.00075
isotropic pair, 40 nm: static dipoles 118.003 pW, multipoles to order 7 141.874 pW
multipole change 20.23 %
k times 40 nm at resonance 0.0175; largest |phase| across particle 0.1180 rad
loss of 1 changes: phonons of 1 lowered 0.2 meV 5.67 %, 1 meV 40.06 %
loss of 1 changes: damping doubled -17.02 %
carriers 1e+17 cm^-3, mass 0.2 m_e, mobility 300 cm2/Vs
bare plasma energy 26.26 meV, Drude damping 19.29 meV, 0.42 electrons per particle
loss of 1 changes with carriers: 3.75 %
radiative conductance of 1 at 300 K 0.4936 pW/K
heat capacity 3 J/(cm3 K); relaxation time 25.46 us
N2 conductance at 1 Torr 0.1995 pW/K; equal to radiation at 2.47 Torr
support 1.0 W/(m K), contact radius 1 nm: order 1000 pW/K, 2026 times radiation
GaN conductivity 10 W/(m K): internal temperature drop of order 2.8e-05 K
done: every assertion held
```
